# Hartree–Fock estimate of Gaunt effects on AuH bond length and frequency, part 2

We estimate how the Gaunt interaction \(g_{12}=-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2/r_{12}\) (\(\boldsymbol\alpha\): Dirac matrices) changes the bond length and harmonic frequency of AuH at the closed-shell Hartree–Fock level, and compare with the relativistic changes. Hartree atomic units are used, with \(c=137.0360\) and \(c^{-2}=5.3251\times10^{-5}\). DC means Dirac–Coulomb, DCG adds Gaunt, and NR is \(c\to\infty\); \(\delta X_{\rm rel}=X_{\rm DC}-X_{\rm NR}\) and \(\delta X_G=X_{\rm DCG}-X_{\rm DC}\).

The curve \(V(R)\) has minimum \(R_e\), \(k=V''(R_e)\) and \(\omega=\sqrt{k/\mu}\), with reduced mass \(\mu=1827.80\,m_e\). A small change \(\Delta E(R)\) gives (primes are \(d/dR\))
\[ \delta R=-\frac{\Delta E'(R_e)}{k}. \tag{1} \]
\[ \delta k=\Delta E''+V'''\,\delta R,\qquad \frac{\delta\omega}{\omega}=\frac{\delta k}{2k}. \tag{2} \]
For a Morse curve, \(V'''/k=-3a\), and a repulsive \(\Delta E=Be^{-b(R-R_e)}\) lowers \(\omega\) only if \(b<3a\).

With \(\mathbf j_{ab}=\psi_a^\dagger\boldsymbol\alpha\psi_b\) for spinors \(\psi_a\), and tildes for Fourier transforms, a closed shell has \(\mathbf J=\sum_a\mathbf j_{aa}=0\) and, for fixed orbitals, Gaunt energy
\[ E_G=\tfrac12\sum_{ab}\iint\frac{\mathbf j_{ab}(1)\cdot\mathbf j_{ab}^*(2)}{r_{12}}=\tfrac12\sum_{ab}\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}\,|\tilde{\mathbf j}_{ab}(\mathbf q)|^2\ \ge 0. \tag{3} \]
An electron added in spinor \(v\) is shifted by
\[ \delta\varepsilon_v^{\rm frozen}=\sum_b\iint\frac{\mathbf j_{vb}(1)\cdot\mathbf j_{vb}^*(2)}{r_{12}}\ \ge0, \tag{4} \]
which equals \(\langle v|K|v\rangle\), with \(K\) the Gaunt term of the Fock operator.

For \(1s^2\) with nuclear charge \(Z\) and orbital density \(\rho\), to lowest order \(\tilde{\mathbf j}_{ab}=(i/2c)\,\mathbf q\times\boldsymbol\sigma_{ab}\,\tilde\rho\) (\(\boldsymbol\sigma\): Pauli matrices) and, with \(\delta E_{\rm rel}\) the one-electron part,
\[ E_G(1s^2)=\frac{Z^3}{4c^2},\qquad\frac{E_G}{\delta E_{\rm rel}}=\frac{Z^3/4c^2}{-Z^4/4c^2}=-\frac1Z. \tag{7} \]

Self-consistent calculations on Au\(^+\) (\(5d^{10}\), \(Z=79\), \(6s\) empty) gave:

| level (\(E_h\)) | NR | DC | DCG |
|---|---|---|---|
| \(6s\) | −0.214399 | −0.274602 | −0.274174 |
| \(5d\) average | −0.800643 | −0.766198 | −0.766456 |

The Gaunt shifts are \(+0.000428\) (\(6s\)) and \(-0.000258\,E_h\) (\(5d\)). Their ratios to the relativistic shifts, \(-0.060203\) and \(+0.034445\,E_h\), are \(\eta=-0.00711\) for \(6s\) and \(-0.0075\) for \(5d\).

The \(5d\) shift is negative although (4) is positive, and the reason is relaxation of the occupied orbitals. (For an occupied spinor \(\langle v|K|v\rangle\) has the same non-negative form as (4), with \(b\) running over all occupied spinors.) When \(K\) enters the Fock operator the occupied orbitals change, and with them the Coulomb and exchange potential \(F_C\). To first order \(\delta\varepsilon_v=\langle v|K|v\rangle+\langle v|\delta F_C|v\rangle\), and the change of \(v\) in the bra and the ket does not contribute because \(\varepsilon_v\) is an eigenvalue. For the empty \(6s\) level that is the whole role of \(v\). For the occupied \(5d\) shell its own change is still part of \(\delta F_C\), and it was not separated from that of the inner shells. Since the first term is non-negative, a negative shift requires a negative second term. This is what one expects if the repulsive \(K\) expands the inner shells, which then screen less, although that expansion was not examined separately. For \(6s\) the frozen term is \(+0.001327\,E_h\) (0.0361 eV) and relaxation is \(-0.000899\,E_h\) (−0.0245 eV), which removes \(0.899/1.327=68\%\) of it. The frozen value would give \(\eta=-0.001327/0.060203=-0.0220\), three times too large.

The total energy behaves differently. It is stationary in the orbitals, so relaxation enters only at second order: the first-order Gaunt energy of Au\(^+\) is \(24.240\,E_h\) and the self-consistent one \(24.202\,E_h\), out of \(-19035.07\,E_h\). Agreement of these totals is no evidence that frozen orbital shifts are reliable. Almost all of the \(24\,E_h\) is a core constant that drops out of (1).

*6. Proportional estimate.* Suppose the Gaunt perturbation of the curve is the fraction \(\eta\) of the relativistic one and the response is linear over the whole relativistic change. Then
\[ \delta R_G\approx\eta\,\delta R_{\rm rel},\qquad\delta\omega_G\approx\eta\,\delta\omega_{\rm rel}. \tag{8} \]
The first assumption is supported by the nearly equal ratios (\(-0.0071\) and \(-0.0075\)) for \(6s\) and \(5d\). The second is crude and is tested by the model molecule.

*7. Model molecule.* AuH was treated by restricted Hartree–Fock with the def2 small-core scalar-relativistic pseudopotential on gold and the def2-SVP basis without its \(f\) function. For Au\(^+\) this gives \(\varepsilon_{6s}=-0.275044\) and \(\varepsilon_{5d}=-0.765413\,E_h\), close to the DC column. The \(6s\) mismatch, \(0.000442\,E_h\), is as large as the Gaunt shift, so only shifts are carried over from the atom, never absolute levels. A core perturbation is represented by
\[ W=A_s|g_s\rangle\langle g_s|+A_d\sum_m|g_{dm}\rangle\langle g_{dm}|, \]
where \(g_s\) and \(g_{dm}\) are normalized Gaussians on gold with a chosen exponent of 4 bohr\(^{-2}\). The two strengths were fitted by Newton iteration so that the self-consistent \(6s\) and \(5d\) levels of Au\(^+\) move by prescribed amounts. To reproduce the Gaunt shifts, \(A_s=0.02460\) and \(A_d=-0.00489\,E_h\). To remove the relativistic shifts, and so to mimic the NR atom, \(A_s=6.1563\) and \(A_d=-0.4346\,E_h\).

At fixed \(R\), the Hartree–Fock energy with \(\lambda W\) added depends on \(\lambda\) explicitly and through the orbitals. It is stationary under orbital changes that keep orthonormality, and that constraint does not involve \(\lambda\), so only the explicit dependence survives (Hellmann–Feynman). With \(D(R)\) the unperturbed density matrix,
\[ \Delta E(R)={\rm tr}\,D(R)W=A_sn_s(R)+A_dn_d(R), \]
where \(n_s,n_d\) are the populations of the projector functions. Energies were computed at 7 points from 2.65 to 3.85 bohr and interpolated by a sixth-degree polynomial in \(x=1/R\), differentiated with \(d/dR=-x^2d/dx\).

The relativistic curve has \(R_e=2.97402\) bohr \(=1.57378\) Å, \(k=0.16718\,E_h/\)bohr\(^2\) and \(V'''=-0.4392\,E_h/\)bohr\(^3\), so \(\omega=\sqrt{0.16718/1827.80}=9.564\times10^{-3}E_h=0.2602\) eV \(=2099.03\) cm\(^{-1}\). The digits shown belong to this basis. Restoring the \(f\) function, uncontracting the gold basis, or using def2-TZVP or def2-TZVPP moves \(R_e\) by up to 0.004 Å, lowers \(\omega\) by 5 to 18 cm\(^{-1}\) and reduces \(|V'''|\) by 3 to 7%. The measured bond length is roughly 1.5 Å, somewhat shorter than this uncorrelated value. The NR model has \(R_e=3.39157\) bohr \(=1.79474\) Å, \(k=0.08541\) and \(\omega=1500.27\) cm\(^{-1}\) (0.1860 eV). Hence
\[ \delta R_{\rm rel}=-0.41755\ \text{bohr}=-0.22096\ \text{Å},\qquad\delta\omega_{\rm rel}=+598.76\ \text{cm}^{-1}=0.07424\ \text{eV}. \]

For the Gaunt perturbation, \(\Delta E'=-3.4809\times10^{-4}\,E_h/\)bohr and \(\Delta E''=+1.2019\times10^{-4}\,E_h/\)bohr\(^2\) at \(R_e\). The negative slope means that the Gaunt penalty grows as hydrogen approaches. Both projectors contribute with the same sign. Compression raises the \(s\) population (\(n_s'=-0.0087\) bohr\(^{-1}\), \(A_s>0\)), which gives \(A_sn_s'=-2.14\times10^{-4}\), and lowers the \(d\) population (\(n_d'=+0.0274\) bohr\(^{-1}\), \(A_d<0\)), which gives \(A_dn_d'=-1.34\times10^{-4}\,E_h/\)bohr, about 40% of the slope for this exponent. From (1),
\[ \delta R_G=\frac{3.4809\times10^{-4}}{0.16718}=0.00208\ \text{bohr}=0.00110\ \text{Å}. \]
From (2), with \(V'''\delta R=-9.1440\times10^{-4}\),
\[ \delta k=(1.2019-9.1440)\times10^{-4}=-7.9421\times10^{-4},\qquad\frac{\delta\omega}{\omega}=\frac{-7.9421\times10^{-4}}{2\times0.16718}=-0.00238, \]
and \(\delta\omega_G=-2.2717\times10^{-5}E_h=-6.18\times10^{-4}\) eV \(=-4.99\) cm\(^{-1}\). The two parts are \(+0.75\) cm\(^{-1}\) from \(\Delta E''\) and \(-5.74\) cm\(^{-1}\) from \(V'''\delta R\), each obtained by dividing by \(2k=0.33436\) and multiplying by 2099.03. Keeping only \(\Delta E''\) gives the wrong sign. In the Morse language, \(b=\Delta E''/|\Delta E'|=0.345\) bohr\(^{-1}\) lies far below \(3a=|V'''|/k=2.63\) bohr\(^{-1}\), so the frequency falls because the minimum slides to a softer part of the curve.

As a check that uses neither (1), (2) nor the Hellmann–Feynman step, the curves were re-converged with \(+W\) and \(-W\), and half the difference of their minima and frequencies was taken, which cancels even orders in \(W\). This gave 0.00208 bohr and \(-2.2716\times10^{-5}E_h\). A second projector exponent, 8 bohr\(^{-2}\), needs quite different strengths (\(A_s=0.11722\), \(A_d=-0.03638\,E_h\)) but gives 0.00109 Å and \(-4.92\) cm\(^{-1}\). For the small Gaunt perturbation the result therefore hardly changes between these two projector shapes. The basis matters somewhat more: with the strengths refitted in the larger bases named above, \(\delta R_G\) lies between 0.00112 and 0.00117 Å and \(\delta\omega_G\) between \(-4.9\) and \(-5.3\) cm\(^{-1}\), so only about two digits are meaningful. For the much stronger NR operator, exponents 2 and 8 bohr\(^{-2}\) change \(\delta R_{\rm rel}\) by less than 0.001 Å and \(\delta\omega_{\rm rel}\) by about 5 cm\(^{-1}\) or less, while def2-TZVP gives \(-0.225\) Å and \(+577\) cm\(^{-1}\). No all-electron NR curve of AuH was computed, so \(\delta R_{\rm rel}\) and \(\delta\omega_{\rm rel}\) are values of this surrogate only.

*8. Comparison of cases.* The first three rows apply (8) with different ratios to \(\delta R_{\rm rel}=-0.22096\) Å and \(\delta\omega_{\rm rel}=598.76\) cm\(^{-1}\). For example, \((-0.00711)(-0.22096)=0.00157\) and \((-0.00711)(598.76)=-4.26\).

| case | \(\delta R_G\) (Å) | \(\delta\omega_G\) (cm\(^{-1}\)) |
|---|---|---|
| ratio \(-1/Z=-0.01266\) | +0.00280 | −7.6 |
| frozen \(6s\), ratio −0.0220 | +0.0049 | −13 |
| relaxed \(6s\), ratio −0.00711 | +0.00157 | −4.26 |
| model, exponent 4 | +0.00110 | −4.99 |
| model, exponent 8 | +0.00109 | −4.92 |

In the model, \(\delta R_G/\delta R_{\rm rel}=-0.00499\) and \(\delta\omega_G/\delta\omega_{\rm rel}=-0.00833\). On the estimates that include relaxation, which use only the gold \(6s\) and \(5d\) shifts, the Gaunt term lengthens the bond by 0.001 to 0.002 Å and lowers the frequency by 4 to 5 cm\(^{-1}\) (about \(6\times10^{-4}\) eV), against a contraction of about 0.22 Å and a stiffening of 580 to 600 cm\(^{-1}\) in the NR surrogate.

The two model ratios lie on either side of \(\eta\). For the bond length, a plausible cause is that the full relativistic change is not linear. Let \(\lambda\) run from 0 (NR) to 1 (DC). Along this path (1) reads \(dR_e/d\lambda=-f/k(\lambda)\), with \(f\) the slope in \(R\) of the energy change per unit \(\lambda\). Equation (8) uses the mean of \(dR_e/d\lambda\) over the path, while the Gaunt term probes its value at \(\lambda=1\), where the bond is stiffest. If \(f\) is taken constant and \(1/k\) is averaged over the two ends, the overestimate is \(0.16718\times\tfrac12(1/0.08541+1/0.16718)=1.48\). The observed factor is \(0.00297/0.00208=1.43\). In the model \(f\) is \(0.044\,E_h/\)bohr at the NR end and \(0.049\,E_h/\)bohr at the DC end, constant to about 10%, while \(k\) doubles, so the change of \(k\) is the main source of the factor. The opposite deviation of the frequency ratio is not analysed here.

**Limits and conditions of failure**

As \(c\to\infty\) both effects vanish as \(c^{-2}\) and their ratio stays finite, so a large \(c\) does not make the Gaunt term small against the scalar effect. In (7) the ratio falls as \(1/Z\), and for the gold \(6s\) level relaxation makes it smaller still. For \(Z=2\), (7) gives a ratio of \(-\tfrac12\). This is only a rough guide, because (7) leaves out the relativistic change of the electron repulsion, which is of the same order \(Z^3/c^2\) as the Gaunt energy. In a light hydride the Gaunt term therefore need not be small compared with the relativistic change, and no sign of \(\delta R_G\) or \(\delta\omega_G\) follows from this analysis.

The model keeps the Gaunt coupling of valence electrons to the gold core and omits that between the two bonding electrons. By (7) with \(Z\approx1\) that energy is about \(c^{-2}/4=1.3\times10^{-5}E_h\). Even a force as large as \(c^{-2}\) per bohr would be \(5.33\times10^{-5}/3.48\times10^{-4}=15\%\) of \(\Delta E'\). No \(p\) projector was fitted, so the Gaunt shifts of the gold \(5p\) and \(6p\) levels are not controlled. The fitted \(W\) moves \(5p\) indirectly by \(+0.00065\,E_h\). With a \(p\) projector of exponent 4 bohr\(^{-2}\) and the \(6s\) and \(5d\) shifts held fixed, each further \(+10^{-3}E_h\) of \(5p\) shift adds about 0.00009 Å to \(\delta R_G\) and \(-0.3\) cm\(^{-1}\) to \(\delta\omega_G\), so a \(5p\) shift of a few \(10^{-3}E_h\) would change the result by tens of percent. The actual Gaunt shifts of \(5p\) and \(6p\) were not carried over from the ion, so the size and sign of this correction remain open. Molecular spin–orbit coupling is absent as well, so the estimate does not carry over to hydrides bonded through \(6p_{1/2}\) and \(6p_{3/2}\), such as TlH. In an open shell \(\mathbf J\) need not vanish, and when it does not, the direct term, which is negative, also contributes. A pseudopotential fitted to reference data that already contain the Breit interaction must not receive the correction a second time. Correlation changes \(k\) and the character of the bond. Its effect on the Gaunt shifts was not computed, so the results hold at the Hartree–Fock level only.

The Gaunt term is not the whole magnetic interaction at order \(c^{-2}\). The Breit operator is \(-\alpha_{1i}\alpha_{2j}(\delta_{ij}+\hat r_i\hat r_j)/2r\), with \(\mathbf r=\mathbf r_1-\mathbf r_2\). Since \(\partial_i\partial_jr=(\delta_{ij}-\hat r_i\hat r_j)/r\), its kernel equals \(\delta_{ij}/r-\tfrac12\partial_i\partial_jr\). From \(\nabla^2r=2/r\), the transform of \(r\) satisfies \(-q^2\tilde r=8\pi/q^2\), so \(\partial_i\partial_jr\) transforms to \(8\pi q_iq_j/q^4\) and the kernel to \((4\pi/q^2)(\delta_{ij}-\hat q_i\hat q_j)\). In (3) and (4), \(|\tilde{\mathbf j}|^2\) is then replaced by \(|\tilde{\mathbf j}|^2-|\hat{\mathbf q}\cdot\tilde{\mathbf j}|^2\), which lies between zero and \(|\tilde{\mathbf j}|^2\). With frozen orbitals the Breit energy has the same sign as the Gaunt energy and is no larger. For \(1s^2\) at lowest order the current \(\mathbf q\times\boldsymbol\sigma\,\tilde\rho\) is perpendicular to \(\mathbf q\) and the two coincide. After relaxation the inequality is no longer guaranteed.

The leading recoil corrections depend on the nuclear masses and remain in the limit \(c\to\infty\). One part of them can be estimated from the choice between atomic and nuclear mass for hydrogen, which changes \(\mu\) by nearly one electron mass. Then \(|\delta\omega|=\omega/2\mu=2099/(2\times1827.8)=0.6\) cm\(^{-1}\), about a tenth of the Gaunt shift. The adiabatic corrections to \(R_e\) and \(\omega\) and the QED shift of \(6s\) were not computed. These, the missing \(p\) term and electron correlation would have to be included before a change of 0.001 Å could be compared with experiment.

## Computed values

```
inputs: Z=79, r_rms=5.44 fm, m(Au)=196.96657 u, m(H)=1.007825 u
c = 137.0360 au, alpha^2 = 5.3251e-05, mu = 1827.80 m_e, -1/Z = -0.01266
1s^2 Z=5 Gaunt: radial 1.66476e-03 Eh, alpha^2 Z^3/4 1.66410e-03 Eh
Au+ E(DC) = -19035.07 Eh; Gaunt 1st order 24.240 Eh, SCF 24.202 Eh
eps(6s) nonrel: -0.214399 Eh = -5.8341 eV
eps(6s) DC: -0.274602 Eh = -7.4723 eV
eps(6s) DCG: -0.274174 Eh = -7.4606 eV
6s relativistic shift: -0.060203 Eh = -1.6382 eV
6s Gaunt shift, relaxed: 0.000428 Eh = 0.0116 eV
eps(6s) pseudopotential: -0.275044 Eh = -7.4843 eV
eps(5d avg) nonrel: -0.800643 Eh = -21.7866 eV
eps(5d avg) DC: -0.766198 Eh = -20.8493 eV
eps(5d avg) DCG: -0.766456 Eh = -20.8563 eV
5d avg relativistic shift: 0.034445 Eh = 0.9373 eV
5d avg Gaunt shift, relaxed: -0.000258 Eh = -0.0070 eV
eps(5d avg) pseudopotential: -0.765413 Eh = -20.8280 eV
6s Gaunt shift, frozen: 0.001327 Eh = 0.0361 eV
6s core relaxation: -0.000899 Eh = -0.0245 eV
eta = -0.00711, eta*Z = -0.561
A_s, A_d Gaunt, exponent 4 bohr^-2: 0.02460, -0.00489 Eh
A_s, A_d Gaunt, exponent 8 bohr^-2: 0.11722, -0.03638 Eh
A_s, A_d nonrel, exponent 4 bohr^-2: 6.1563, -0.4346 Eh
R grid: 2.65 to 3.85 bohr, 7 points
R_e relativistic: 2.97402 bohr = 1.57378 A
R_e nonrel model: 3.39157 bohr = 1.79474 A
dR_rel: -0.41755 bohr = -0.22096 A
omega relativistic: 9.5639e-03 Eh = 2.602e-01 eV = 2099.03 cm^-1
omega nonrel model: 6.8357e-03 Eh = 1.860e-01 eV = 1500.27 cm^-1
domega_rel: 2.7282e-03 Eh = 7.424e-02 eV = 598.76 cm^-1
k = 0.16718 Eh/bohr^2 (nonrel 0.08541), V''' = -0.4392 Eh/bohr^3
dE' = -3.4809e-04 Eh/bohr, dE'' = 1.2019e-04 Eh/bohr^2
V'''dR = -9.1440e-04, dk = -7.9421e-04 Eh/bohr^2
dR_G formula: 0.00208 bohr = 0.00110 A
dR_G direct SCF: 0.00208 bohr = 0.00110 A
dR_G exponent 8: 0.00206 bohr = 0.00109 A
dR_G = eta dR_rel: 0.00297 bohr = 0.00157 A
dR_G = -dR_rel/Z: 0.00529 bohr = 0.00280 A
domega_G formula: -2.2717e-05 Eh = -6.182e-04 eV = -4.99 cm^-1
domega_G direct SCF: -2.2716e-05 Eh = -6.181e-04 eV = -4.99 cm^-1
domega_G exponent 8: -2.2435e-05 Eh = -6.105e-04 eV = -4.92 cm^-1
domega_G = eta domega_rel: -1.9389e-05 Eh = -5.276e-04 eV = -4.26 cm^-1
dR_G/dR_rel = -0.00499, domega_G/domega_rel = -0.00833
domega_G/omega = -0.00238
```
